Question: How much singlet and how much triplet is in a two-electron UHF determinant?

I put an electron with spin α in an orbital a and an electron with spin β in a different orbital b. The determinant has M_S = 0, but what is its total spin? How do ⟨S²⟩ and the unrestricted Hartree-Fock (UHF) energy depend on the overlap of a and b? I would like to see every step, with numbers for two electrons on a pair of phosphorus donors in silicon.

Answer

If the orbitals have the real overlap T, the determinant is a superposition of a singlet with weight (1 + T²)/2 and an M_S = 0 triplet with weight (1 − T²)/2. It follows that ⟨S²⟩ = 1 − T² in units of ħ², and that the UHF energy is the mean of the two component energies with these weights.

1. Premises and conventions

The spatial orbitals a and b are real and normalized, and their overlap is T = ∫ a b d³r. The Cauchy-Schwarz inequality gives |T| ≤ 1. Take |T| < 1 for now; the end point is treated in section 4. The spin functions α and β are orthonormal, and spin is measured in units of ħ.

The Hamiltonian is

H = h(1) + h(2) + v(r₁₂),

with a real one-electron operator h and a repulsion v. It contains no spin operator and is unchanged when the electrons are interchanged.

In a two-electron product the first factor belongs to electron 1 and the second to electron 2. Thus ab means a(1)b(2), and βα means β(1)α(2). The determinant is

D = |aα, bβ| = (ab αβ − ba βα)/√2.   (1)

The spin products αβ and βα are orthonormal, so ⟨D|D⟩ = (1 + 1)/2 = 1 whatever the value of T.

In UHF, a and b are varied independently to minimize E_D = ⟨D|H|D⟩, and the minimum is E_UHF. Sections 2 to 5 make no use of this minimization. They hold for any pair a, b that meets the premises, the UHF pair included.

2. The spin eigenfunctions

Write the square of the total spin as

S² = S₋S₊ + S_z² + S_z,

where S₊ and S₋ are the sums of the one-electron raising and lowering operators. S_z gives zero on both αβ and βα. S₊ turns either product into αα, and S₋ turns αα into αβ + βα. Therefore

S² αβ = S² βα = αβ + βα.   (2)

The normalized difference and sum,

χ_s = (αβ − βα)/√2,
χ_t = (αβ + βα)/√2,

then obey S²χ_s = 0 and S²χ_t = 2χ_t. Since the eigenvalues of S² are S(S + 1), χ_s is the singlet and χ_t is the M_S = 0 member of the triplet.

3. Splitting the determinant

Inverting these definitions gives αβ = (χ_t + χ_s)/√2 and βα = (χ_t − χ_s)/√2. Insert both into (1) and collect the coefficient of each spin function:

D = ½(ab + ba) χ_s + ½(ab − ba) χ_t.   (3)

The first term is symmetric in space and antisymmetric in spin, and the second is the reverse. Each therefore satisfies the Pauli principle by itself.

To read off weights we need normalized spatial factors. The two-electron overlaps factorize into one-electron overlaps:

⟨ab|ab⟩ = ⟨ba|ba⟩ = 1,
⟨ab|ba⟩ = ⟨a|b⟩⟨b|a⟩ = T².

The squared norm of ab ± ba is thus 2(1 ± T²), and the normalized functions are

Φ_s = (ab + ba)/√[2(1 + T²)],
Φ_t = (ab − ba)/√[2(1 − T²)].

Put Ψ_s = Φ_s χ_s and Ψ_t = Φ_t χ_t. These two states are normalized, and they are orthogonal because χ_s and χ_t are. In (3) their coefficients are ½√[2(1 ± T²)], so

D = √w_s Ψ_s + √w_t Ψ_t,   (4)

w_s = (1 + T²)/2,   w_t = (1 − T²)/2.   (5)

The weights add up to 1. They are the probabilities that a measurement of the total spin gives S = 0 and S = 1. They depend on T², so reversing the sign of an orbital leaves them unchanged.

4. The expectation value of S²

Ψ_s and Ψ_t are orthonormal eigenfunctions of S² with eigenvalues 0 and 2. Hence

⟨S²⟩ = 0·w_s + 2·w_t = 1 − T².   (6)

The same value follows without the decomposition. Applying (2) to (1) gives S²D = (ab − ba)(αβ + βα)/√2. The scalar product with D is ½⟨ab − ba|ab − ba⟩, which is 1 − T².

For the spread of S², use ⟨S⁴⟩ = 4w_t = 2(1 − T²). Then

⟨S⁴⟩ − ⟨S²⟩² = 1 − T⁴,

so D is not a spin eigenfunction when |T| < 1. At |T| = 1 we have b = ±a. The second term of (3) vanishes and D is a closed-shell singlet, in agreement with (5) and (6). At T = 0 the weights are equal and ⟨S²⟩ = 1. By (5), the triplet weight cannot exceed one half.

5. The energy

Because H does not act on spin, its matrix element between the components factorizes:

⟨Ψ_s|H|Ψ_t⟩ = ⟨Φ_s|H|Φ_t⟩⟨χ_s|χ_t⟩ = 0.

Define the component energies E_s = ⟨Φ_s|H|Φ_s⟩ and E_t = ⟨Φ_t|H|Φ_t⟩. The expectation value of H in the state (4) has no cross term, and so

E_D = w_s E_s + w_t E_t.   (7)

For the optimized orbitals, the left side is E_UHF.

To express these energies through integrals, write h_pq = ⟨p|h|q⟩ and

(pq|mn) = ∫∫ p(1)q(1) v(r₁₂) m(2)n(2) d³r₁ d³r₂.

Interchange symmetry leaves two distinct matrix elements between ab and ba:

Q = ⟨ab|H|ab⟩ = h_aa + h_bb + (aa|bb),
X = ⟨ab|H|ba⟩ = 2T h_ab + (ab|ab).

In X, each one-electron operator contributes h_ab times the overlap T of the other electron's orbitals. Expanding Φ_s and Φ_t gives

E_s = (Q + X)/(1 + T²),
E_t = (Q − X)/(1 − T²).

The weights (5) cancel these denominators, and (7) becomes ½(Q + X) + ½(Q − X) = Q. Evaluating ⟨D|H|D⟩ straight from (1) also gives Q, since spin orthogonality removes the terms containing X.

Subtracting (7) from E_t gives E_t − E_D = w_s(E_t − E_s), or

E_t − E_s = 2(E_t − E_D)/(1 + T²) = 2(E_t − E_D)/(2 − ⟨S²⟩).   (8)

The determinant |aα, bα|, once normalized, is Φ_t αα and has the energy E_t. Equation (8) therefore gives the splitting of the components from two single determinants built from the same orbitals. E_s and E_t are expectation values: by the variational principle they are upper bounds to the lowest singlet and triplet eigenvalues of H.

6. Illustration: two phosphorus donors in silicon

Model each donor as a fixed charge +e in a uniform dielectric, with the two a distance R = 6 nm apart. The static dielectric constant of silicon is ε = 11.7 (compiled value, Ioffe Institute, 300 K). The electrons move in a single isotropic parabolic band with an assumed effective mass m* = 0.3 mₑ. The results below belong to this model.

With the Bohr radius a₀ and the hartree E_h, the units of length and energy are

ℓ = ε a₀ mₑ/m* = 2.06 nm,
E* = E_h m*/(mₑ ε²) = 59.6 meV.

In these units the separation is ρ = R/ℓ = 2.91, and

h = −½∇² − 1/r_A − 1/r_B,   v = 1/r₁₂,

where r_A and r_B are the distances from the donors. Take as the basis the two hydrogenic ground states A = exp(−r_A)/√π and B = exp(−r_B)/√π, each of energy −½ on its own donor. The known closed forms of the 1s integrals are

σ = ⟨A|B⟩ = exp(−ρ)(1 + ρ + ρ²/3),
j = ⟨A|1/r_B|A⟩ = 1/ρ − exp(−2ρ)(1 + 1/ρ),
k = ⟨A|1/r_A|B⟩ = exp(−ρ)(1 + ρ),
U = (AA|AA) = 5/8,
V = (AA|BB) = 1/ρ − exp(−2ρ)(1/ρ + 11/8 + 3ρ/4 + ρ²/6),
W = (AA|AB) = exp(−ρ)[ρ + 1/8 + 5/(16ρ)] − exp(−3ρ)[1/8 + 5/(16ρ)],

and Sugiura's exchange integral,

Y = (AB|AB) = (1/5) exp(−2ρ)(25/8 − 23ρ/4 − 3ρ² − ρ³/3) + [6/(5ρ)][σ²(γ + ln ρ) + σ′² Ei(−4ρ) − 2σσ′ Ei(−2ρ)].

Here σ′ = exp(ρ)(1 − ρ + ρ²/3), γ is Euler's constant and Ei is the exponential integral.

The combinations g = (A + B)/√[2(1 + σ)] and u = (A − B)/√[2(1 − σ)] are orthonormal. They are even and odd under inversion through the midpoint, so integrals with an odd number of factors u vanish. Substitution gives the others:

h_gg = −½ − (j + k)/(1 + σ),
h_uu = −½ − (j − k)/(1 − σ),
J_gg = (gg|gg) = (U + V + 4W + 2Y)/[2(1 + σ)²],
J_uu = (uu|uu) = (U + V − 4W + 2Y)/[2(1 − σ)²],
J_gu = (gg|uu) = (U + V − 2Y)/[2(1 − σ²)],
K = (gu|gu) = (U − V)/[2(1 − σ²)].

Any two real normalized orbitals in this basis can be written as

a = cos(φ/2) g + sin(φ/2) u,
b = cos(ψ/2) g + sin(ψ/2) u.

The density of a is ½(g² + u²) + ½(g² − u²) cos φ + g·u sin φ, and h_aa = ½(h_gg + h_uu) + ½(h_gg − h_uu) cos φ. The same holds for b with ψ. Inserting these into E_D = Q gives

E_D = C − ½Δ(cos φ + cos ψ) + L cos φ cos ψ + K sin φ sin ψ,

where

C = h_gg + h_uu + (J_gg + J_uu + 2J_gu)/4,
Δ = h_uu − h_gg + (J_uu − J_gg)/2,
L = (J_gg + J_uu − 2J_gu)/4.

With x = (cos φ + cos ψ)/2 and y = (cos φ − cos ψ)/2, this rearranges to

E_D = C − K − Δ·x + (K + L)x² + (K − L)y² + ½K(sin φ + sin ψ)².

At our separation Δ = 12.9 meV, K = 10.2 meV and L = 0.315 meV, so that K > |L| and 0 < Δ < 2(K + L). The last two terms are then non-negative, and both vanish for ψ = −φ. The remaining parabola has its minimum at x = Δ/[2(K + L)], which lies between 0 and 1. For ψ = −φ the overlap is T = cos²(φ/2) − sin²(φ/2) = cos φ = x. The UHF solution among real orbitals in this basis therefore has

T = Δ/[2(K + L)] = 0.6132,
E_UHF = C − K − Δ²/[4(K + L)].

Equations (5) and (6) give

w_s = 0.6880,   w_t = 0.3120,   ⟨S²⟩ = 0.6240.

The component energies can be found independently of E_UHF. For these orbitals the two-electron products are

ab + ba = (1 + T) gg − (1 − T) uu,
ab − ba = (ug − gu) sin φ.

Put G = h_gg + h_uu + (J_gg + J_uu)/2. The products gg and uu have the energies G − Δ and G + Δ, and H couples them by K. The products gu and ug each have the energy h_gg + h_uu + J_gu and are also coupled by K. Taking the expectation values and dividing by the squared norms gives

E_s = G − [2TΔ + (1 − T²)K]/(1 + T²),
E_t = h_gg + h_uu + J_gu − K.

The function ug − gu spans the antisymmetric spatial functions of this basis, so E_t is the triplet eigenvalue in the basis. The lowest singlet eigenvalue comes from diagonalizing the 2 × 2 matrix of gg and uu:

E₀ = G − √(Δ² + K²).

To measure energies from two separated neutral donors, add the donor-donor repulsion 1/ρ and subtract 2 × (−½). A common shift leaves (7) intact because the weights add up to 1. The results are:

Triplet component: E_t = 2.547 meV
UHF determinant: E_UHF = -1.104 meV
Singlet component: E_s = -2.759 meV
Lowest singlet in the basis: E₀ = -3.084 meV

The weighted mean w_s E_s + w_t E_t is -1.104 meV, equal to E_UHF as (7) requires.

The determinant lies 3.65 meV below the triplet. Dividing this by w_s, as in (8), gives the splitting of the components, E_t − E_s = 5.31 meV. The splitting of the eigenvalues in the same basis is larger, E_t − E₀ = 5.63 meV. The difference of 0.32 meV remains because the orbitals minimize the weighted mean (7) rather than the singlet energy E_s.